# Why Strong Electronic Excitation Destabilizes the Silicon Lattice at Fixed Volume: a program that tests the result

```python
# Result under test: in a tight-binding model of silicon that joins
# Goodwin-Skinner-Pettifor hoppings and repulsion to an s-p splitting of 6.45 eV
# and three neighbour shells,
# electronic excitation at fixed volume drives the transverse acoustic
# stiffness at X through zero when of order ten percent of the valence
# electrons occupy conduction bands.
# Symbols: K = M omega^2 is a mode stiffness (eV/angstrom^2), kT the electron
# temperature in eV, x the excited fraction of valence electrons, q a phonon
# wave vector in units of 2 pi/a, T the tension in a nearest-neighbour bond.
# K is computed by perturbation theory and, independently, from free energies
# of a displaced four-atom cell. Energies: eV; lengths: angstrom.
from itertools import product
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

# Model parameters: hoppings and repulsion are those of Goodwin, Skinner and
# Pettifor; the on-site energies are not the pair that belongs to these hoppings
# (-6.535, 1.76 eV), and the cutoff takes in three neighbour shells. The critical
# fraction depends on both choices.
E_S, E_P = -5.25, 1.20
V_SS, V_SP, V_PP, V_PI = -1.82, 1.96, 3.06, -0.87
R0, RC, NC = 2.35, 3.67, 6.48
N_HOP, N_REP, PHI0 = 2.0, 4.54, 3.4581
CUTOFF = 5.0
MASS_U = 28.085
ONSITE = np.array([E_S, E_P, E_P, E_P])
CELL = np.array([[0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
BASIS = np.array([[0, 0, 0], [.25, .25, .25]])
STEP = 3e-4
COLD = 0.02


def radial(r, power):
    return (R0 / r)**power * np.exp(power * ((R0 / RC)**NC - (r / RC)**NC))


def hopping(d):
    r = np.linalg.norm(d, axis=-1)
    l = d / r[..., None]
    block = np.zeros(r.shape + (4, 4))
    block[..., 0, 0] = V_SS
    block[..., 0, 1:] = V_SP * l
    block[..., 1:, 0] = -V_SP * l
    block[..., 1:, 1:] = ((V_PP - V_PI) * l[..., :, None] * l[..., None, :]
                          + V_PI * np.eye(3))
    return block * radial(r, N_HOP)[..., None, None]


def repulsion(d):
    return PHI0 * radial(np.linalg.norm(d, axis=-1), N_REP)


def derivatives(function, d):
    e = STEP * np.eye(3)
    first = np.array([(function(d + x) - function(d - x)) / (2 * STEP)
                      for x in e])
    second = np.array([[(function(d + x + y) - function(d + x - y)
                         - function(d - x + y) + function(d - x - y))
                        / (4 * STEP**2) for y in e] for x in e])
    return first, second


def find_pairs(cell, basis):
    shifts = np.array(list(product(range(-3, 4), repeat=3))) @ cell
    first, second, vectors = [], [], []
    for i in range(len(basis)):
        for j in range(len(basis)):
            d = basis[j] + shifts - basis[i]
            r = np.linalg.norm(d, axis=1)
            for v in d[(r > 0.1) & (r < CUTOFF)]:
                first.append(i)
                second.append(j)
                vectors.append(v)
    return first, second, np.array(vectors)


def assemble(n_atoms, first, second, blocks, phase):
    m = np.zeros((len(phase), n_atoms, 4, n_atoms, 4), complex)
    for p, (i, j) in enumerate(zip(first, second)):
        m[:, i, :, j, :] += phase[:, p, None, None] * blocks[p]
    return m.reshape(len(phase), 4 * n_atoms, 4 * n_atoms)


def k_mesh(a, n):
    # cubic-symmetric mesh covering one fcc Brillouin zone exactly once
    s = 2 * (np.arange(n) + 0.5) / n
    return 2 * np.pi / a * np.array(list(product(s[:n // 2], s, s)))


def fermi_level(energy, electrons, kT):
    def excess(mu):
        return 2 * expit((mu - energy) / kT).sum() / len(energy) - electrons
    return brentq(excess, energy.min(), energy.max(), xtol=1e-13)


def free_energy(cell, basis, k, kT):
    n = len(basis)
    i, j, d = find_pairs(cell, basis)
    h = assemble(n, i, j, hopping(d), np.exp(1j * k @ d.T))
    energy = np.linalg.eigvalsh(h + np.diag(np.tile(ONSITE, n)))
    mu = fermi_level(energy, 4 * n, kT)
    omega = -2 * kT * np.logaddexp(0, (mu - energy) / kT).sum() / len(k)
    return (omega + 4 * n * mu + 0.5 * repulsion(d).sum()) / n


def crystal(a, n):
    c = SimpleNamespace(a=a, k=k_mesh(a, n))
    c.i, c.j, c.d = find_pairs(a * CELL, a * BASIS)
    c.r = np.linalg.norm(c.d, axis=1)
    c.h = hopping(c.d)
    c.h1, c.h2 = derivatives(hopping, c.d)
    c.p1, c.p2 = derivatives(repulsion, c.d)
    c.phase = np.exp(1j * c.k @ c.d.T)
    c.energy, c.states = np.linalg.eigh(
        assemble(2, c.i, c.j, c.h, c.phase) + np.diag(np.tile(ONSITE, 2)))
    return c


def phonon_channel(c, q):
    # matrix elements of atomic displacements between k and k+q
    ch = SimpleNamespace(q=2 * np.pi / c.a * np.array(q, float))
    phase = np.exp(1j * (c.k + ch.q) @ c.d.T)
    ch.energy, states = np.linalg.eigh(
        assemble(2, c.i, c.j, c.h, phase) + np.diag(np.tile(ONSITE, 2)))
    left = states.conj().transpose(0, 2, 1)
    at_k = [assemble(2, c.i, c.j, b, c.phase) for b in c.h1]
    at_kq = [assemble(2, c.i, c.j, b, phase) for b in c.h1]
    owner = np.repeat([0, 1], 4)
    elements = []
    for atom in range(2):
        mask = (owner == atom).astype(float)
        for axis in range(3):
            w = (at_kq[axis] * mask[None, None, :]
                 - mask[None, :, None] * at_k[axis])
            elements.append(left @ w @ c.states)
    ch.elements = np.array(elements)
    return ch


def pair_density(c, mus, kT):
    f = expit((mus - c.energy) / kT)
    rho = (c.states.conj() * f[:, None, :]) @ c.states.transpose(0, 2, 1)
    rho = rho.reshape(len(c.k), 2, 4, 2, 4)[:, c.i, :, c.j, :]
    return 2 * (rho * c.phase.T[:, :, None, None]).sum(axis=1).real / len(c.k)


def force_constants(c, ch, mus, kT):
    f = expit((mus - c.energy) / kT)
    fq = expit((mus - ch.energy) / kT)
    de = ch.energy[:, :, None] - c.energy[:, None, :]
    df = fq[:, :, None] - f[:, None, :]
    close = np.abs(de) < 1e-5
    slope = np.broadcast_to((-f * (1 - f) / kT)[:, None, :], de.shape)
    quotient = np.where(close, slope, df / np.where(close, 1.0, de))
    m = ch.elements.reshape(6, -1)
    matrix = 2 / len(c.k) * (m.conj() * quotient.ravel()) @ m.T
    bend = (np.einsum('pxy,cdpxy->pcd', pair_density(c, mus, kT), c.h2)
            + 0.5 * c.p2.transpose(2, 0, 1))
    for p, (i, j) in enumerate(zip(c.i, c.j)):
        z = np.exp(1j * ch.q @ c.d[p])
        si, sj = slice(3 * i, 3 * i + 3), slice(3 * j, 3 * j + 3)
        matrix[si, si] += bend[p]
        matrix[sj, sj] += bend[p]
        matrix[si, sj] -= bend[p] * z
        matrix[sj, si] -= bend[p] * np.conj(z)
    return (matrix + matrix.conj().T) / 2


def thermal(c, kT):
    return np.full(8, fermi_level(c.energy, 8, kT))


def excited_fraction(c, mus, kT):
    f = expit((mus - c.energy) / kT)
    return 2 * f[:, 4:].sum() / len(c.k) / 8


def temperature_for(c, x):
    return brentq(lambda t: excited_fraction(c, thermal(c, t), t) - x, 0.1, 30)


def plasma(c, x, kT):
    # separate chemical potentials for valence and conduction bands
    lo, hi = c.energy.min() - 20, c.energy.max() + 20
    v, u = c.energy[:, :4], c.energy[:, 4:]
    mu_v = brentq(lambda m: 2 * expit((v - m) / kT).sum() / len(c.k) - 8 * x,
                  lo, hi)
    mu_c = brentq(lambda m: 2 * expit((m - u) / kT).sum() / len(c.k) - 8 * x,
                  lo, hi)
    return np.array([mu_v] * 4 + [mu_c] * 4)


def first_zero(function, grid):
    values = [function(x) for x in grid]
    for n in range(len(grid) - 1):
        if values[n] > 0 >= values[n + 1]:
            return brentq(function, grid[n], grid[n + 1], xtol=1e-9)
    return np.nan


def project(matrix, vector):
    return (vector.conj() @ matrix @ vector).real


def frequency(stiffness):
    si = abs(stiffness) * sc.e / 1e-20 / (MASS_U * sc.atomic_mass)
    return np.sign(stiffness) * np.sqrt(si) / (2 * np.pi) / 1e12


def bond_data(c, mus, kT):
    rho = pair_density(c, mus, kT)
    unit = c.d / c.r[:, None]
    band = np.einsum('pxy,cpxy,pc->p', rho, c.h1, unit)
    tension = 2 * band + np.einsum('cp,pc->p', c.p1, unit)
    energy = 2 * np.einsum('pxy,pxy->p', rho, c.h)
    near = c.r < 1.1 * c.r.min()
    virial = 0.5 * (tension * c.r).sum() / 2
    return tension[near].mean(), energy[near].mean(), virial


# Ground state and relaxed lattice constant
fit = minimize_scalar(
    lambda a: free_energy(a * CELL, a * BASIS, k_mesh(a, 8), COLD),
    bounds=(5.1, 5.8), method='bounded', options={'xatol': 1e-7})
a0 = fit.x
assert 5.2 < a0 < 5.7
si = crystal(a0, 8)
bond = si.r.min()
gap = si.energy[:, 4].min() - si.energy[:, 3].max()
assert gap > 0.5
ground = np.full(8, (si.energy[:, 4].min() + si.energy[:, 3].max()) / 2)

# Symmetry and geometry of the transverse acoustic pattern at X
polar = np.array([1, 1, 0]) / np.sqrt(2)
ta = np.concatenate([polar, -1j * polar]) / np.sqrt(2)
optic = np.array([1, 0, 0, -1, 0, 0]) / np.sqrt(2)
ch_x = phonon_channel(si, (0, 0, 1))
ch_g = phonon_channel(si, (0, 0, 0))
c_ground = force_constants(si, ch_x, ground, COLD)
k_ground = project(c_ground, ta)
assert k_ground > 0
assert np.linalg.norm(c_ground @ ta - k_ground * ta) < 1e-3
assert abs(np.linalg.eigvalsh(c_ground)[0] - k_ground) < 1e-3
moves = ta.reshape(2, 3)
stretch = [abs(d @ (moves[j] * np.exp(1j * ch_x.q @ d) - moves[i])) / r
           for i, j, d, r in zip(si.i, si.j, si.d, si.r) if r < 1.1 * bond]
assert max(stretch) < 1e-10


def ta_stiffness(c, ch, kT):
    return project(force_constants(c, ch, thermal(c, kT), kT), ta)


# Critical excitation at X and its convergence with the k mesh
grid = np.linspace(0.3, 4.2, 14)
kt_c = first_zero(lambda t: ta_stiffness(si, ch_x, t), grid)
assert np.isfinite(kt_c)
mu_c = thermal(si, kt_c)
x_c = excited_fraction(si, mu_c, kt_c)
assert 0.03 < x_c < 0.20
fine = crystal(a0, 12)
fine_x = phonon_channel(fine, (0, 0, 1))
kt_fine = first_zero(lambda t: ta_stiffness(fine, fine_x, t), grid)
x_fine = excited_fraction(fine, thermal(fine, kt_fine), kt_fine)
assert abs(x_fine - x_c) < 0.005

# Independent stiffness from free energies of the displaced supercell
super_cell = a0 * np.array([[0, 0, 1], [-.5, .5, 0], [.5, .5, 0]])
super_basis = a0 * np.vstack([BASIS, BASIS + CELL[0]])
signs = np.array([1, 1, -1, -1])[:, None]


def frozen_stiffness(kT, u=0.02):
    f = [free_energy(super_cell, super_basis + s * u * signs * polar, si.k, kT)
         for s in (-2, -1, 0, 1, 2)]
    return np.dot([-1, 16, -30, 16, -1], f) / (12 * u**2)


frozen_ground = frozen_stiffness(COLD)
frozen_crit = frozen_stiffness(kt_c)
assert abs(frozen_ground - k_ground) < 3e-3
assert abs(frozen_crit) < 3e-3

# Separate effects of valence holes and conduction electrons
only_holes = np.concatenate([mu_c[:4], np.full(4, -1e3)])
only_electrons = np.concatenate([np.full(4, 1e3), mu_c[4:]])
hole_part = project(force_constants(si, ch_x, only_holes, kt_c), ta) - k_ground
electron_part = (project(force_constants(si, ch_x, only_electrons, kt_c), ta)
                 - k_ground)
assert abs(hole_part + electron_part - (frozen_crit - frozen_ground)) < 6e-3

# Bond force: against lattice scaling and against the common radial law
t0, eb0, _ = bond_data(si, ground, COLD)
tc, ebc, virial = bond_data(si, mu_c, kt_c)
s = 2e-4
scaled = [free_energy(b * CELL, b * BASIS, k_mesh(b, 8), kt_c)
          for b in (a0 * (1 + s), a0 * (1 - s))]
virial_fd = (scaled[0] - scaled[1]) / (2 * s)
assert abs(virial - virial_fd) < 3e-3
growth_law = 1 + NC * (bond / RC)**NC
phi_bond = PHI0 * radial(bond, N_REP)
slope_h, slope_r = N_HOP * growth_law, N_REP * growth_law
assert abs(tc + (slope_h * ebc + slope_r * phi_bond) / bond) < 1e-4
assert abs(ebc) < abs(eb0) and tc < t0

# Other wave vectors, all commensurate with the k mesh
points = [('X (0,0,1)', (0, 0, 1)), ('(0,0,1/2)', (0, 0, .5)),
          ('(0,0,1/4)', (0, 0, .25)), ('L (1/2,1/2,1/2)', (.5, .5, .5)),
          ('K (3/4,3/4,0)', (.75, .75, 0)), ('W (1,1/2,0)', (1, .5, 0))]
survey = []
for label, q in points:
    ch = phonon_channel(si, q)

    def lowest(t, ch=ch):
        return np.linalg.eigvalsh(force_constants(si, ch, thermal(si, t), t))[0]
    start = np.linalg.eigvalsh(force_constants(si, ch, ground, COLD))[0]
    assert start > 0
    t = first_zero(lowest, grid)
    x = excited_fraction(si, thermal(si, t), t) if np.isfinite(t) else np.nan
    survey.append((label, frequency(start), 100 * x))

# A cooler plasma with fixed electron and hole populations
kt_plasma = 0.5
x_plasma = first_zero(
    lambda x: project(force_constants(si, ch_x, plasma(si, x, kt_plasma),
                                      kt_plasma), ta),
    np.linspace(0.01, 0.40, 14))

# Growth after the threshold has been crossed
kt_beyond = temperature_for(si, 1.2 * x_c)
k_beyond = ta_stiffness(si, ch_x, kt_beyond)
assert k_beyond < 0
nu_beyond = frequency(k_beyond)
growth_fs = 1e3 / (2 * np.pi * abs(nu_beyond))

print(f"On-site energies s, p: {E_S:.2f}, {E_P:.2f} eV")
print(f"Hoppings ss, sp, pp-sigma, pp-pi at reference distance: "
      f"{V_SS}, {V_SP}, {V_PP}, {V_PI} eV")
print(f"Reference distance, radial cutoff parameter: {R0}, {RC} angstrom")
print(f"Radial exponents hopping, repulsion, cutoff: {N_HOP}, {N_REP}, {NC}")
print(f"Pair repulsion at reference distance: {PHI0} eV")
print(f"Neighbour cutoff: {CUTOFF} angstrom; ion mass: {MASS_U} u")
print(f"k points main, fine mesh: {len(si.k)}, {len(fine.k)}")
print(f"Relaxed lattice constant: {a0:.4f} angstrom; bond: {bond:.4f} angstrom")
print(f"Band gap on k mesh: {gap:.3f} eV")
print(f"Ground TA(X) stiffness, perturbation: {k_ground:.4f} eV/angstrom^2")
print(f"Ground TA(X) stiffness, frozen mode: {frozen_ground:.4f} eV/angstrom^2")
print(f"Largest first-order bond stretch / amplitude in TA(X): "
      f"{max(stretch):.1e}")
print("Frequencies below: a negative value denotes an imaginary frequency")
k_opt = project(force_constants(si, ch_g, ground, COLD), optic)
print(f"x = 0 %: TA(X) {frequency(k_ground):.3f} THz, "
      f"optical(Gamma) {frequency(k_opt):.3f} THz")
for x in (0.02, 0.04, 0.06, 0.08, 0.10, 0.12, 0.15):
    t = temperature_for(si, x)
    k_opt = project(force_constants(si, ch_g, thermal(si, t), t), optic)
    print(f"x = {100*x:.0f} %: kT {t:.3f} eV, "
          f"TA(X) {frequency(ta_stiffness(si, ch_x, t)):.3f} THz, "
          f"optical(Gamma) {frequency(k_opt):.3f} THz")
print(f"Critical fraction at X: {100*x_c:.2f} % of valence electrons")
print(f"Critical fraction at X, fine mesh: {100*x_fine:.2f} %")
print(f"Critical electron temperature: kT {kt_c:.3f} eV = "
      f"{kt_c*sc.e/sc.k:.0f} K")
print(f"Critical carrier-pair density: {32*x_c/a0**3*1e24:.3e} cm^-3")
print(f"Frozen-mode stiffness at threshold: {frozen_crit:.5f} eV/angstrom^2")
print(f"Stiffness change from valence holes: {hole_part:.4f} eV/angstrom^2")
print(f"Stiffness change from conduction electrons: {electron_part:.4f} "
      "eV/angstrom^2")
print(f"Bond hopping energy, ground and threshold: {eb0:.4f}, {ebc:.4f} eV")
print(f"Bond repulsion: {phi_bond:.4f} eV")
print(f"Logarithmic slopes n_h, n_r: {slope_h:.4f}, {slope_r:.4f}")
print(f"Bond tension, ground and threshold: {t0:.4f}, {tc:.4f} eV/angstrom")
print(f"String stiffness 4T/d, ground and threshold: {4*t0/bond:.4f}, "
      f"{4*tc/bond:.4f} eV/angstrom^2")
print(f"Remaining stiffness, ground and threshold: {k_ground-4*t0/bond:.4f}, "
      f"{-4*tc/bond:.4f} eV/angstrom^2")
print(f"dF/d ln a per atom at threshold, bond sum and finite difference: "
      f"{virial:.4f}, {virial_fd:.4f} eV")
print("Lowest mode at sampled q; nan means no crossing in the search range")
for label, nu, x in survey:
    print(f"q = {label}: ground {nu:.3f} THz, critical fraction {x:.2f} %")
print(f"Critical fraction at X for two-population plasma at kT "
      f"{kt_plasma:.1f} eV: {100*x_plasma:.2f} % (nan: none up to 40 %)")
print(f"At 1.2 times threshold: x {120*x_c:.2f} %, kT {kt_beyond:.3f} eV")
print(f"TA(X) there: {nu_beyond:.3f} THz; amplitude e-folding time: "
      f"{growth_fs:.1f} fs")
print("success")
```

Running it gives:

```
On-site energies s, p: -5.25, 1.20 eV
Hoppings ss, sp, pp-sigma, pp-pi at reference distance: -1.82, 1.96, 3.06, -0.87 eV
Reference distance, radial cutoff parameter: 2.35, 3.67 angstrom
Radial exponents hopping, repulsion, cutoff: 2.0, 4.54, 6.48
Pair repulsion at reference distance: 3.4581 eV
Neighbour cutoff: 5.0 angstrom; ion mass: 28.085 u
k points main, fine mesh: 256, 864
Relaxed lattice constant: 5.4330 angstrom; bond: 2.3526 angstrom
Band gap on k mesh: 2.221 eV
Ground TA(X) stiffness, perturbation: 4.7183 eV/angstrom^2
Ground TA(X) stiffness, frozen mode: 4.7183 eV/angstrom^2
Largest first-order bond stretch / amplitude in TA(X): 3.5e-17
Frequencies below: a negative value denotes an imaginary frequency
x = 0 %: TA(X) 6.408 THz, optical(Gamma) 18.159 THz
x = 2 %: kT 0.801 eV, TA(X) 5.734 THz, optical(Gamma) 16.488 THz
x = 4 %: kT 1.074 eV, TA(X) 4.917 THz, optical(Gamma) 15.540 THz
x = 6 %: kT 1.313 eV, TA(X) 3.949 THz, optical(Gamma) 14.814 THz
x = 8 %: kT 1.543 eV, TA(X) 2.689 THz, optical(Gamma) 14.255 THz
x = 10 %: kT 1.775 eV, TA(X) -0.950 THz, optical(Gamma) 13.837 THz
x = 12 %: kT 2.015 eV, TA(X) -2.965 THz, optical(Gamma) 13.542 THz
x = 15 %: kT 2.400 eV, TA(X) -4.494 THz, optical(Gamma) 13.300 THz
Critical fraction at X: 9.78 % of valence electrons
Critical fraction at X, fine mesh: 9.77 %
Critical electron temperature: kT 1.749 eV = 20294 K
Critical carrier-pair density: 1.951e+22 cm^-3
Frozen-mode stiffness at threshold: 0.00001 eV/angstrom^2
Stiffness change from valence holes: -2.6276 eV/angstrom^2
Stiffness change from conduction electrons: -2.0907 eV/angstrom^2
Bond hopping energy, ground and threshold: -8.3561, -6.8688 eV
Bond repulsion: 3.4348 eV
Logarithmic slopes n_h, n_r: 2.7264, 6.1889
Bond tension, ground and threshold: 0.6480, -1.0756 eV/angstrom
String stiffness 4T/d, ground and threshold: 1.1017, -1.8288 eV/angstrom^2
Remaining stiffness, ground and threshold: 3.6166, 1.8288 eV/angstrom^2
dF/d ln a per atom at threshold, bond sum and finite difference: -6.3990, -6.3990 eV
Lowest mode at sampled q; nan means no crossing in the search range
q = X (0,0,1): ground 6.408 THz, critical fraction 9.78 %
q = (0,0,1/2): ground 4.888 THz, critical fraction 9.92 %
q = (0,0,1/4): ground 2.772 THz, critical fraction 10.01 %
q = L (1/2,1/2,1/2): ground 4.743 THz, critical fraction 9.68 %
q = K (3/4,3/4,0): ground 6.149 THz, critical fraction 9.79 %
q = W (1,1/2,0): ground 7.662 THz, critical fraction 11.00 %
Critical fraction at X for two-population plasma at kT 0.5 eV: 10.04 % (nan: none up to 40 %)
At 1.2 times threshold: x 11.73 %, kT 1.982 eV
TA(X) there: -2.782 THz; amplitude e-folding time: 57.2 fs
success
```
